**Freeze-out of one donor level with partial compensation**

For donor density $N_D$, filled acceptor density $N_A$ and free-electron density $n$, the program tests the law $n(n+N_A)/(N_D-N_A-n)=n_1$ with $n_1=(N_c/g)e^{-E_D/kT}$, where $E_D$ is the donor depth, $g=2$ the spin factor and $N_c$ the effective density of states. It also tests the fraction of the ionization energy seen in the density, $s=1/[1+n/(n+N_A)+n/(N_D-N_A-n)]$. It asserts that the quadratic agrees with an explicit sum over microstates, and that the root and the slope agree with a numerical solution of charge neutrality. Further assertions cover the half-energy point $n_1=N_A$, the flatness of $s$ there, and the persistence of the half-energy law at 30 K when there are no acceptors. For rough parameters of silicon-doped $\beta$-gallium oxide, the output shows $s$ rising from 0.07 at 450 K to nearly 1 at 30 K, with $s=0.66$ where $n=N_A$, at 58 K. The last part of the output gives rough estimates for effects that the model neglects, among them charged neighbours, excited donor states and the electric field. The estimate for charged neighbours assumes evenly spread charges. In the cold, ionized donors gather near the filled acceptors, so the factor of 1.7 at 30 K can be too low by a factor of up to about three, and the drop in apparent depth can also be larger than the printed lowering. The estimate for excited states includes only the second shell; with the third, the drop in density at 300 K would be about 27% instead of 13%.

## Program and output

```python
"""Freeze-out of one donor level with partial compensation.

Result under test: n(n+NA)/(ND-NA-n) = n1, n1 = (Nc/g) exp(-ED/kT), and
s = dln(n)/dln(n1) = 1/(1 + n/(n+NA) + n/(ND-NA-n)),
so the activation energy goes from about ED/2 (NA << n << ND) to ED (n << NA).
n: free electrons, ND: donors, NA: filled acceptors (all cm^-3),
ED: donor depth (meV), g: donor spin degeneracy, Nc: band density of states,
mu: Fermi level from the band edge. Energies in meV, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

K_MEV = const.k / const.e * 1e3
ED, MASS, EPS_R, G = 45.0, 0.28, 10.0, 2.0
ND, NA = 1e17, 1e15
ACCEPTOR_DEPTH = 800.0


def band_density(T, mass=MASS):
    """Closed form of the effective density of states, cm^-3."""
    m = mass * const.m_e
    return 2 * (m * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def mass_action(T, depth=ED, g=G, mass=MASS):
    return band_density(T, mass) / g * np.exp(-depth / (K_MEV * T))


def root(n1, nd=ND, na=NA):
    """Positive root of the quadratic, free of cancellation."""
    b = na + n1
    return 2 * n1 * (nd - na) / (b + np.sqrt(b * b + 4 * n1 * (nd - na)))


def share(n, nd=ND, na=NA):
    """Derived fraction s of the ionization energy."""
    return 1 / (1 + n / (n + na) + n / (nd - na - n))


def integrated_density(eta, T, fermi, points=400):
    """Electrons from the parabolic density of states; eta = mu/kT."""
    x, dx = np.linspace(0, 8, points + 1, retstep=True)
    occupation = 1 / (np.exp(x * x - eta) + (1.0 if fermi else 0.0))
    scale = (2 * MASS * const.m_e * const.k * T / const.hbar**2)**1.5
    integral = np.sum(2 * x * x * occupation) * dx
    return scale / (2 * np.pi**2) * integral * 1e-6


def neutrality(T, na=NA, fermi=False, points=400):
    """Solve charge neutrality for the Fermi level, return n."""
    def imbalance(eta):
        ionized = ND / (1 + G * np.exp(eta + ED / (K_MEV * T)))
        n = integrated_density(eta, T, fermi, points)
        return np.log(n + na) - np.log(ionized)
    eta = brentq(imbalance, -60, 5, xtol=1e-13, rtol=1e-13)
    return integrated_density(eta, T, fermi, points)


def numerical_slope(T, na=NA):
    """-dln(n)/d(1/kT) in meV by central difference."""
    beta = 1 / (K_MEV * T)
    h = 1e-4 * beta
    up = neutrality(1 / (K_MEV * (beta + h)), na)
    down = neutrality(1 / (K_MEV * (beta - h)), na)
    return -(np.log(up) - np.log(down)) / (2 * h)


# Microstate count: electrons shared between donors and a dilute band gas.
donors, acceptors, depth_kT = 2_000_000, 20_000, 9.0
free = np.arange(0, donors - acceptors + 1, dtype=float)
bound = donors - acceptors - free
worst_count = 0.0
for n1_count in (20.0, 200.0, 20000.0, 200000.0):
    band_states = 2 * n1_count * np.exp(depth_kT)
    log_w = (gammaln(donors + 1) - gammaln(bound + 1)
             - gammaln(donors - bound + 1) + bound * (np.log(2) + depth_kT)
             + free * np.log(band_states) - gammaln(free + 1))
    w = np.exp(log_w - log_w.max())
    mean_free = np.sum(w * free) / np.sum(w)
    error = abs(mean_free / root(n1_count, donors, acceptors) - 1)
    worst_count = max(worst_count, error)
# finite particle numbers leave a relative error of at most order 1/(n + acceptors)
assert worst_count < 1e-3

# Quadratic and slope against the numerical neutrality solution.
temperatures = [30, 40, 60, 80, 120, 200, 300, 450]
worst_root, worst_slope, fractions = 0.0, 0.0, []
for T in temperatures:
    n = root(mass_action(T))
    raw = numerical_slope(T)
    full = ED + 1.5 * K_MEV * T
    worst_root = max(worst_root, abs(neutrality(T) / n - 1))
    worst_slope = max(worst_slope, abs(raw / (share(n) * full) - 1))
    fractions.append(raw / full)
assert worst_root < 1e-7
assert worst_slope < 1e-5
assert all(a > b for a, b in zip(fractions, fractions[1:]))
mesh_shift = abs(neutrality(300, points=800) / neutrality(300) - 1)
assert mesh_shift < 1e-9

# Without acceptors the half-energy law persists at low temperature.
no_acceptor = numerical_slope(30, na=0.0) / (ED + 1.5 * K_MEV * 30)
assert abs(no_acceptor - 0.5) < 1e-3
assert fractions[0] > 0.99

# Half-energy point n1 = NA and its flatness, by differences of the root.
h = 1e-3
for ratio in (1e-6, 1e-2, 0.25, 0.6):
    na = ratio * ND
    lo, mid, hi = [np.log(root(na * np.exp(k * h), ND, na))
                   for k in (-1, 0, 1)]
    s_num = (hi - lo) / (2 * h)
    bend = (hi - 2 * mid + lo) / h**2 / s_num
    assert abs(s_num - 0.5) < 1e-6
    assert abs(bend + np.sqrt(ratio) / 2) < 1e-5
    assert abs(np.exp(mid) / (np.sqrt(na * ND) - na) - 1) < 1e-10

# Crossover temperatures of the example.
T_cross = brentq(lambda T: neutrality(T) - NA, 30, 200)
n1_cross = 2 * NA**2 / (ND - 2 * NA)
assert abs(mass_action(T_cross) / n1_cross - 1) < 1e-6
T_half = brentq(lambda T: mass_action(T) / NA - 1, 30, 300)
n_half = root(mass_action(T_half))

print(f"donor depth {ED:.0f} meV, mass {MASS}, permittivity {EPS_R:.0f}")
print(f"ND {ND:.1e}, NA {NA:.1e} cm^-3, g {G:.0f}")
print(f"acceptor depth assumed {ACCEPTOR_DEPTH:.0f} meV")
print(f"microstate sum vs quadratic, worst rel. error {worst_count:.1e}")
print(f"neutrality vs quadratic, worst rel. error {worst_root:.1e}")
print(f"slope formula, worst rel. error {worst_slope:.1e}")
print(f"mesh doubling, rel. shift {mesh_shift:.1e}")
print("T(K) kT(meV) Nc n1 n(cm^-3) n/NA s s*ED raw slope(meV)")
for T in temperatures:
    n1, kT = mass_action(T), K_MEV * T
    n = root(n1)
    s = share(n)
    print(f"{T} {kT:.3f} {band_density(T):.3e} {n1:.3e} {n:.3e} "
          f"{n / NA:.3g} {s:.4f} {s * ED:.2f} {s * (ED + 1.5 * kT):.2f}")
print(f"n = NA at T = {T_cross:.2f} K, n1 = {n1_cross:.3e} cm^-3")
print(f"s there {share(NA):.4f}, s*ED {share(NA) * ED:.2f} meV")
print(f"s = 1/2 at T = {T_half:.2f} K, n = {n_half:.3e} cm^-3")
print(f"ds/dln(n) there {-np.sqrt(NA / ND) / 2:.4f}")
print(f"no acceptors, 30 K: s = {no_acceptor:.4f}")
half_law = np.sqrt(mass_action(T_half) * ND) / n_half
full_law = mass_action(30) * (ND - NA) / NA / root(mass_action(30))
print(f"sqrt(n1 ND)/n at s = 1/2: {half_law:.4f}")
print(f"n1(ND-NA)/(NA n) at 30 K: {full_law:.6f}")
print(f"ionized n/(ND-NA) at 300 K: {root(mass_action(300))/(ND-NA):.4f}")

print("width of window 0.45 < s < 0.55, decades of n:")
for ratio in (1e-2, 1e-4, 1e-6):
    na = ratio * ND
    edges = [brentq(lambda y: share(np.exp(y), ND, na) - level,
                    np.log(na * 1e-3), np.log((ND - na) * 0.999))
             for level in (0.55, 0.45)]
    print(f"  NA/ND {ratio:.0e}: {(edges[1] - edges[0]) / np.log(10):.2f}")

# Effects left out of the model, for the numbers of the example.
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9 * EPS_R / MASS
rydberg = const.physical_constants[
    "Rydberg constant times hc in eV"][0] * 1e3 * MASS / EPS_R**2
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 1e12  # meV nm
spacing_nm = (ND * 1e-21)**(-1 / 3)
# only the second shell fits inside half the donor spacing
assert 4 * bohr_nm < spacing_nm / 2 < 9 * bohr_nm
print(f"donor Bohr radius {bohr_nm:.2f} nm, spacing {spacing_nm:.1f} nm")
print(f"hydrogenic depth {rydberg:.1f} meV")
print(f"ND / rough Mott density {ND * 1e-21 * (bohr_nm / 0.26)**3:.3f}")
print("neglected effects as n(with)/n(model):")
print("T(K) Fermi excited neighbours mass+10% lowering(meV)")
for T in (30, T_cross, T_half, 300, 450):
    kT, n = K_MEV * T, root(mass_action(T))
    fermi = neutrality(T, fermi=True) / n
    g_excited = G * (1 + 4 * np.exp(-(ED - rydberg / 4) / kT))
    excited = root(mass_action(T, g=g_excited)) / n
    lowering = coulomb * ((n + NA) * 1e-21)**(1 / 3)
    neighbours = root(mass_action(T, depth=ED - lowering)) / n
    heavier = root(mass_action(T, mass=1.1 * MASS)) / n
    print(f"{T:.1f} {fermi:.5f} {excited:.4f} {neighbours:.3f} "
          f"{heavier:.3f} {lowering:.2f}")

# Leading degeneracy correction against the full Fermi solution.
n300 = root(mass_action(300))
predicted = -share(n300) * n300 / (np.sqrt(8) * band_density(300))
actual = np.log(neutrality(300, fermi=True) / n300)
assert abs(actual / predicted - 1) < 0.05  # next order in n/Nc

mu300 = K_MEV * 300 * np.log(n300 / band_density(300))
empty = 4 * np.exp(-(mu300 + ACCEPTOR_DEPTH) / (K_MEV * 300))
print(f"Fermi level at 300 K {mu300:.1f} meV from band edge")
print(f"empty acceptor fraction at 300 K, at most {empty:.1e}")
# barrier lowering 2 sqrt(coulomb * field) equals the donor depth
field = ED**2 / (4 * coulomb) * 1e-3 * 10  # meV/nm -> V/nm -> MV/cm
print(f"field that removes the donor barrier {field:.4f} MV/cm")
print("no test failed")
```

It prints:

```
donor depth 45 meV, mass 0.28, permittivity 10
ND 1.0e+17, NA 1.0e+15 cm^-3, g 2
acceptor depth assumed 800 meV
microstate sum vs quadratic, worst rel. error 3.9e-05
neutrality vs quadratic, worst rel. error 1.0e-13
slope formula, worst rel. error 6.1e-09
mesh doubling, rel. shift 2.2e-16
T(K) kT(meV) Nc n1 n(cm^-3) n/NA s s*ED raw slope(meV)
30 2.585 1.176e+17 1.620e+09 1.604e+11 0.00016 0.9998 44.99 48.87
40 3.447 1.810e+17 1.936e+11 1.881e+13 0.0188 0.9817 44.18 49.25
60 5.170 3.325e+17 2.761e+13 1.217e+15 1.22 0.6404 28.82 33.79
80 6.894 5.120e+17 3.744e+14 5.440e+15 5.44 0.5255 23.65 29.08
120 10.341 9.406e+17 6.060e+15 2.122e+16 21.2 0.4489 20.20 27.16
200 17.235 2.024e+18 7.433e+16 5.602e+16 56 0.3043 13.69 21.56
300 25.852 3.718e+18 3.261e+17 7.941e+16 79.4 0.1655 7.45 13.86
450 38.778 6.830e+18 1.070e+18 9.115e+16 91.2 0.0735 3.31 7.58
n = NA at T = 58.27 K, n1 = 2.041e+13 cm^-3
s there 0.6622, s*ED 29.80 meV
s = 1/2 at T = 91.00 K, n = 9.000e+15 cm^-3
ds/dln(n) there -0.0500
no acceptors, 30 K: s = 0.5000
sqrt(n1 ND)/n at s = 1/2: 1.1111
n1(ND-NA)/(NA n) at 30 K: 1.000162
ionized n/(ND-NA) at 300 K: 0.8022
width of window 0.45 < s < 0.55, decades of n:
  NA/ND 1e-02: 0.77
  NA/ND 1e-04: 2.61
  NA/ND 1e-06: 4.61
donor Bohr radius 1.89 nm, spacing 21.5 nm
hydrogenic depth 38.1 meV
ND / rough Mott density 0.038
neglected effects as n(with)/n(model):
T(K) Fermi excited neighbours mass+10% lowering(meV)
30.0 1.00000 1.0000 1.745 1.154 1.44
58.3 0.99927 0.9977 1.264 1.098 1.81
91.0 0.99745 0.9790 1.216 1.074 3.10
300.0 0.99875 0.8700 1.038 1.023 6.22
450.0 0.99965 0.9031 1.012 1.010 6.50
Fermi level at 300 K -99.4 meV from band edge
empty acceptor fraction at 300 K, at most 6.8e-12
field that removes the donor barrier 0.0352 MV/cm
no test failed
```
